**Linear stability of a strained film with wetting stiffness**

The program tests the response $R(q)=gq^2-eq+w$, where $g$ is surface stiffness, $e$ the elastic coefficient, $w$ the wetting stiffness and $q$ the wavenumber. It asserts that the energy of a corrugated elastic solid agrees with this response at small amplitude. A real-space Hessian gives a threshold of 0.2701 eV/nm⁴, against 0.2693 eV/nm⁴ from $e^2/(4g)$; the program allows 0.5 percent for the finite-difference error. With strongly nonuniform positive mobility, it finds no growing modes at 1.02 times the threshold, 6 at 0.98 and 22 at 0.50. For rough GaN-on-AlN parameters, the isotropic critical thickness is 1.147 nm, and a layered anisotropic calculation lowers it to 0.983 nm. The program also asserts that finite hexagonal mounds can have lower energy than the flat film slightly above the linear threshold, with elasticity kept quadratic. The remaining output sizes thermal roughness, surface stress, facet and dislocation effects.

## Verification by program

```python
"""
Result under test: a strained film whose surface response is
    R(q) = g q^2 - e q + w      (g > 0, e > 0)
has no growing linear mode when w > e^2/(4 g).
g: surface stiffness; e = 2 (1-nu^2) s^2 / E: elastic coefficient;
s: biaxial misfit stress; E, nu: Young modulus and Poisson ratio;
w = W''(h): wetting stiffness of a film of thickness h; q: wavenumber.
The example uses rough values for GaN on AlN, in nm and eV.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm, schur
from scipy.optimize import brentq, minimize_scalar

GPA = 1e9 * 1e-27 / constants.e          # one GPa in eV/nm^3
JM2 = constants.e / 1e-18                # one eV/nm^2 in J/m^2

# Rough example parameters
young_gpa, nu, misfit = 300.0, 0.25, 0.024
g = 12.0                                # eV/nm^2
wet_depth, bilayer = 0.26, 0.26         # nm
wet_energy = 1.5                        # eV/nm^2
temperature = 1000.0                    # K
step_energy = 0.10                      # eV/nm
burgers = 0.32                          # nm

young = young_gpa * GPA
stress = young * misfit / (1 - nu)
e = 2 * (1 - nu**2) * stress**2 / young
w_crit = e**2 / (4 * g)
q_star = e / (2 * g)


def wetting(h):
    return wet_energy * np.exp(-h / wet_depth)


def wetting_stiffness(h):
    return wetting(h) / wet_depth**2


# Elastic solution on an actual cosine surface, by Airy stress modes.
def corrugated_elastic(amplitude, k):
    """Energy change per area and first cosine harmonic of energy density."""
    x = 2 * np.pi * np.arange(128) / 128
    z = amplitude * k * np.cos(x)
    slope = -amplitude * k * np.sin(x)
    sxx, szz, sxz, ux = [], [], [], []
    for n in range(1, 9):
        decay, c, s = np.exp(n * z), np.cos(n * x), np.sin(n * x)
        sxx += [n**2 * decay * c, (2*n + n**2 * z) * decay * c]
        szz += [-n**2 * decay * c, -n**2 * z * decay * c]
        sxz += [n**2 * decay * s, n * (1 + n*z) * decay * s]
        ux += [(1+nu)/young * n * decay * s,
               (1+nu)/young * (2*(1-nu) + n*z) * decay * s]
    sxx, szz, sxz, ux = [np.array(v).T for v in (sxx, szz, sxz, ux)]
    matrix = np.vstack([sxz - slope[:, None] * sxx,
                        szz - slope[:, None] * sxz])
    target = np.concatenate([stress * slope, np.zeros_like(x)])
    coef = np.linalg.lstsq(matrix, target, rcond=None)[0]
    assert np.max(abs(matrix @ coef - target)) < 1e-8 * stress
    dxx, dzz, dxz, disp = sxx @ coef, szz @ coef, sxz @ coef, ux @ coef
    txx, tyy = stress + dxx, stress + nu * (dxx + dzz)
    density = (txx**2 + tyy**2 + dzz**2
               - 2*nu*(txx*tyy + txx*dzz + tyy*dzz)) / (2*young)
    density += (1+nu) * dxz**2 / young
    energy = -0.5 * stress * np.mean(slope * disp) / k
    return energy, 2 * np.mean(density * np.cos(x))


phase = 2 * np.pi * np.arange(128) / 128
h_test = 1.0
for k in (0.08, 0.15, 0.35):
    a = 0.002 / k
    elastic, harmonic = corrugated_elastic(a, k)
    assert abs(elastic / (-e*k*a**2/4) - 1) < 2e-3
    assert abs(harmonic / (-e*k*a) - 1) < 2e-3
    surface = g * np.mean(np.sqrt(1 + (a*k*np.sin(phase))**2) - 1)
    wet = np.mean(wetting(h_test + a*np.cos(phase)) - wetting(h_test))
    response = g*k**2 - e*k + wetting_stiffness(h_test)
    scale = (g*k**2 + e*k + wetting_stiffness(h_test)) * a**2 / 4
    assert abs(surface + elastic + wet - response*a**2/4) < 2e-3 * scale

# Real-space Hessian and relaxation with nonuniform positive mobility.
N, waves = 256, 8
length = waves * 2 * np.pi / q_star
dx = length / N
distance = (np.arange(N)[:, None] - np.arange(N)[None, :]) % N
odd = distance % 2 == 1
weights = np.zeros((N, N))
weights[odd] = 2*np.pi*dx / (length*np.sin(np.pi*distance[odd]/N))**2
nonlocal_q = np.diag(weights.sum(axis=1)) - weights
wave = np.cos(2*np.pi*waves*np.arange(N)/N)
assert np.allclose(nonlocal_q @ wave, q_star*wave, atol=1e-9)
gradient = (np.roll(np.eye(N), 1, axis=1) - np.eye(N)) / dx
hessian0 = g * gradient.T @ gradient - e * nonlocal_q
threshold_numeric = -np.linalg.eigvalsh(hessian0)[0]
# The finite-difference curvature error is (q dx)^2/12, about 0.3 percent.
assert abs(threshold_numeric / w_crit - 1) < 5e-3

rng = np.random.default_rng(4)
mobility = rng.uniform(0.2, 3.0, N)
transport = gradient.T @ (mobility[:, None] * gradient)
growing = {}
for ratio in (1.02, 0.98, 0.50):
    hessian = hessian0 + ratio * w_crit * np.eye(N)
    rates = np.linalg.eigvals(-transport @ hessian).real
    growing[ratio] = int(np.sum(rates > 1e-6 * w_crit * q_star**2))
    negative = int(np.sum(np.linalg.eigvalsh(hessian) < 0))
    assert growing[ratio] == negative
    if ratio > 1:
        assert growing[ratio] == 0
    else:
        half_width = np.sqrt(1 - ratio)
        modes = np.arange(1, N//2) / waves
        in_band = np.sum(abs(modes - 1) < half_width)
        assert growing[ratio] == 2 * in_band > 0

# Critical thickness and the neighbouring whole-bilayer films.
h_crit = wet_depth * np.log(4*g*wet_energy / (wet_depth**2 * e**2))


def curvature_from_energy(h, d=1e-3):
    return (wetting(h+d) - 2*wetting(h) + wetting(h-d)) / d**2


h_root = brentq(lambda h: curvature_from_energy(h) - threshold_numeric, 0.2, 4)
assert abs(h_root - h_crit) < 3e-3
n_stable = int(np.floor(h_crit / bilayer))
n_unstable = n_stable + 1
w_stable = wetting_stiffness(n_stable * bilayer)
w_unstable = wetting_stiffness(n_unstable * bilayer)
assert w_stable > w_crit > w_unstable
root = np.sqrt(e**2 - 4*g*w_unstable)
q_low, q_high = (e-root)/(2*g), (e+root)/(2*g)
q_fast = (3*e + np.sqrt(9*e**2 - 32*g*w_unstable)) / (8*g)
fast = minimize_scalar(lambda q: q**2*(g*q**2-e*q+w_unstable),
                       bounds=(q_low, q_high), method="bounded",
                       options={"xatol": 1e-10})
assert abs(fast.x / q_fast - 1) < 1e-5

# Finite hexagonal mounds: amplitude is measured in wetting depths.
u = 2*np.pi*np.arange(64)/64
U, V = np.meshgrid(u, u)
hexagon = np.cos(U) + np.cos(V) + np.cos(U+V)
skewness_mean = np.mean(hexagon**3)
assert abs(skewness_mean - 1.5) < 1e-12


def hex_energy(x, ratio):
    """Energy per area divided by w_crit times wetting depth squared."""
    wet_part = ratio * np.mean(np.exp(-x*hexagon) - 1)
    return wet_part - 0.5 * x**2 * np.mean(hexagon**2)


def coexist_ratio(x):
    return 0.5*x**2*np.mean(hexagon**2) / np.mean(np.exp(-x*hexagon)-1)


best = minimize_scalar(lambda x: -coexist_ratio(x), bounds=(0.02, 3),
                       method="bounded")
hex_ratio, hex_amp = -best.fun, best.x
assert hex_ratio > 1.02
assert hex_energy(0.01, 1.02) > 0 and hex_energy(hex_amp, 1.02) < 0


# Layered elastic response; constants are C11, C12, C13, C33, C44 in GPa.
def elastic_matrix(c):
    c11, _, c13, c33, c44 = np.array(c) / 100.0
    return np.array([[0, 1, 1/c44, 0], [-c13/c33, 0, 0, 1/c33],
                     [c11-c13**2/c33, 0, 0, c13/c33], [0, 0, -1, 0]])


def compliance(film, substrate, qh):
    """Tangential surface displacement times q / shear traction, 1/GPa."""
    _, basis, count = schur(elastic_matrix(substrate), sort="rhp")
    assert count == 2
    top = expm(elastic_matrix(film)*qh) @ basis[:, :2]
    mix = np.linalg.solve(top[2:], np.array([1.0, 0.0]))
    return (top[0] @ mix) / 100.0


lam = young_gpa*nu/((1+nu)*(1-2*nu))
mu = young_gpa/(2*(1+nu))
isotropic = (lam+2*mu, lam, lam, lam+2*mu, mu)
for qh in (0.1, 1.0, 4.0):
    assert abs(compliance(isotropic, isotropic, qh)
               / (2*(1-nu**2)/young_gpa) - 1) < 1e-5
gan = (390.0, 145.0, 106.0, 398.0, 105.0)
aln = (400.0, 140.0, 110.0, 380.0, 120.0)
s_gan, s_aln = compliance(gan, gan, 0.1), compliance(aln, aln, 0.1)
assert abs(compliance(gan, aln, 1e-4)/s_aln - 1) < 1e-3
assert abs(compliance(gan, aln, 12.0)/s_gan - 1) < 1e-3
stress_layer_gpa = misfit*(gan[0]+gan[1]-2*gan[2]**2/gan[3])


def layered_threshold(h):
    def negative_gain(q):
        e_q = stress_layer_gpa**2*compliance(gan, aln, q*h)*GPA
        return g*q**2 - e_q*q
    result = minimize_scalar(negative_gain, bounds=(1e-3, 1.0),
                             method="bounded")
    return -result.fun, result.x


h_layer = brentq(lambda h: wetting_stiffness(h)-layered_threshold(h)[0],
                 0.3, 3.0)
w_layer, q_layer = layered_threshold(h_layer)

# Sizes of other neglected effects.
kT = constants.k * temperature / constants.e
variance = quad(lambda q: q*kT/(2*np.pi*(g*q*q-e*q+w_stable)),
                0, np.pi/burgers, points=[q_star], limit=200)[0]
thermal_factor = np.exp(variance/(2*wet_depth**2))
nodes, gauss = np.polynomial.hermite.hermgauss(40)
average = np.sum(gauss*np.exp(-np.sqrt(2*variance)*nodes/wet_depth))
assert abs(average/np.sqrt(np.pi)/thermal_factor - 1) < 1e-10
stiffness_shift = wetting(h_crit)/g
surface_stress_ratio = g*q_star/stress
facet_amp = 8*step_energy*q_star/(np.pi*bilayer*(w_crit-w_unstable))
fine = 2*np.pi*(np.arange(20000)+0.5)/20000
step_cost = step_energy/bilayer*np.mean(abs(facet_amp*q_star*np.sin(fine)))
mode_gain = -0.5*(g*q_star**2-e*q_star+w_unstable)*np.mean(
    (facet_amp*np.cos(fine))**2)
assert abs(step_cost/mode_gain-1) < 1e-5


def dislocation_balance(h):
    line = mu*GPA*burgers**2/(4*np.pi*(1-nu))*(np.log(h/burgers)+1)
    return line - stress*burgers*h


h_dislocation = brentq(dislocation_balance, burgers, 50*burgers)

print(f"Young modulus (rough input): {young_gpa:.0f} GPa")
print(f"Poisson ratio (rough input): {nu:.2f}")
print(f"misfit strain magnitude (rough input): {misfit:.3f}")
print(f"surface stiffness g (rough input): {g:.1f} eV/nm^2 = {g*JM2:.2f} J/m^2")
print(f"wetting energy D (rough input): {wet_energy:.2f} eV/nm^2")
print(f"wetting depth d (rough input): {wet_depth:.2f} nm")
print(f"bilayer height (rough input): {bilayer:.2f} nm")
print(f"misfit stress magnitude: {stress:.2f} eV/nm^3 = {stress/GPA:.2f} GPa")
print(f"elastic coefficient e: {e:.4f} eV/nm^3")
print(f"threshold stiffness e^2/(4g): {w_crit:.4f} eV/nm^4")
print(f"threshold from real-space Hessian: {threshold_numeric:.4f} eV/nm^4")
print(f"threshold wavenumber q*: {q_star:.4f} 1/nm")
print(f"threshold wavelength: {2*np.pi/q_star:.2f} nm")
print(f"critical thickness h_c: {h_crit:.3f} nm")
print(f"critical thickness / bilayer height: {h_crit/bilayer:.2f}")
print(f"last stable film: {n_stable} bilayers")
print(f"its wetting stiffness: {w_stable:.4f} eV/nm^4")
print(f"its minimum response: {w_stable-w_crit:.4f} eV/nm^4")
print(f"first unstable film: {n_unstable} bilayers")
print(f"its wetting stiffness: {w_unstable:.4f} eV/nm^4")
print(f"its minimum response: {w_unstable-w_crit:.4f} eV/nm^4")
print(f"its unstable band: {q_low:.4f} to {q_high:.4f} 1/nm")
print(f"its fastest wavenumber: {q_fast:.4f} 1/nm")
print(f"its fastest wavelength: {2*np.pi/q_fast:.2f} nm")
for ratio, number in growing.items():
    print(f"growing modes at w/w_threshold = {ratio:.2f}: {number}")
print(f"hexagon mean cube / amplitude cubed: {skewness_mean:.2f}")
print(f"mounds can win up to w/w_threshold: {hex_ratio:.4f}")
print(f"mound wave amplitude there: {hex_amp*wet_depth:.3f} nm")
print(f"q* times wetting depth: {q_star*wet_depth:.4f}")
print("GaN C11,C12,C13,C33,C44 (rough input):", *gan, "GPa")
print("AlN C11,C12,C13,C33,C44 (rough input):", *aln, "GPa")
print(f"layered model misfit stress: {stress_layer_gpa:.2f} GPa")
print(f"layered model threshold stiffness: {w_layer:.4f} eV/nm^4")
print(f"layered model threshold wavelength: {2*np.pi/q_layer:.2f} nm")
print(f"layered model critical thickness: {h_layer:.3f} nm")
print(f"layered model q times thickness: {q_layer*h_layer:.3f}")
print(f"thickness-dependent part of g at h_c: {100*stiffness_shift:.2f} %")
print(f"surface-stress / misfit traction (stress = g): {surface_stress_ratio:.4f}")
print(f"growth temperature (rough input): {temperature:.0f} K")
print(f"thermal rms height, last stable film: {np.sqrt(variance):.3f} nm")
print(f"thermal factor on mean wetting stiffness: {thermal_factor:.3f}")
print(f"step energy (rough input): {step_energy:.2f} eV/nm")
print(f"facet barrier amplitude, first unstable film: {facet_amp:.2f} nm")
print(f"Burgers length (rough input): {burgers:.2f} nm")
print(f"dislocation equilibrium thickness estimate: {h_dislocation:.3f} nm")
print("done: every assertion held")
```

It prints:

```
Young modulus (rough input): 300 GPa
Poisson ratio (rough input): 0.25
misfit strain magnitude (rough input): 0.024
surface stiffness g (rough input): 12.0 eV/nm^2 = 1.92 J/m^2
wetting energy D (rough input): 1.50 eV/nm^2
wetting depth d (rough input): 0.26 nm
bilayer height (rough input): 0.26 nm
misfit stress magnitude: 59.92 eV/nm^3 = 9.60 GPa
elastic coefficient e: 3.5951 eV/nm^3
threshold stiffness e^2/(4g): 0.2693 eV/nm^4
threshold from real-space Hessian: 0.2701 eV/nm^4
threshold wavenumber q*: 0.1498 1/nm
threshold wavelength: 41.94 nm
critical thickness h_c: 1.147 nm
critical thickness / bilayer height: 4.41
last stable film: 4 bilayers
its wetting stiffness: 0.4064 eV/nm^4
its minimum response: 0.1371 eV/nm^4
first unstable film: 5 bilayers
its wetting stiffness: 0.1495 eV/nm^4
its minimum response: -0.1198 eV/nm^4
its unstable band: 0.0499 to 0.2497 1/nm
its fastest wavenumber: 0.1923 1/nm
its fastest wavelength: 32.67 nm
growing modes at w/w_threshold = 1.02: 0
growing modes at w/w_threshold = 0.98: 6
growing modes at w/w_threshold = 0.50: 22
hexagon mean cube / amplitude cubed: 1.50
mounds can win up to w/w_threshold: 1.1264
mound wave amplitude there: 0.196 nm
q* times wetting depth: 0.0389
GaN C11,C12,C13,C33,C44 (rough input): 390.0 145.0 106.0 398.0 105.0 GPa
AlN C11,C12,C13,C33,C44 (rough input): 400.0 140.0 110.0 380.0 120.0 GPa
layered model misfit stress: 11.48 GPa
layered model threshold stiffness: 0.5055 eV/nm^4
layered model threshold wavelength: 29.99 nm
layered model critical thickness: 0.983 nm
layered model q times thickness: 0.206
thickness-dependent part of g at h_c: 0.15 %
surface-stress / misfit traction (stress = g): 0.0300
growth temperature (rough input): 1000 K
thermal rms height, last stable film: 0.092 nm
thermal factor on mean wetting stiffness: 1.065
step energy (rough input): 0.10 eV/nm
facet barrier amplitude, first unstable film: 1.23 nm
Burgers length (rough input): 0.32 nm
dislocation equilibrium thickness estimate: 0.828 nm
done: every assertion held
```
